# Geometric phase of the E ⊗ e model: the excited doublet of the NV centre

## Problem

The excited orbital doublet E of the NV centre in diamond is modelled by two real orbitals $|X\rangle$, $|Y\rangle$ coupled linearly to one pair of harmonic e vibrations with polar coordinates $(Q,\varphi)$. Spin, strain and quadratic coupling are omitted. In the basis $|\pm\rangle=(|X\rangle\pm i|Y\rangle)/\sqrt2$,

$$H=-\frac{\hbar^2}{2M}\nabla^2+\frac12KQ^2+g_cQ\begin{pmatrix}0&e^{-i\varphi}\\ e^{i\varphi}&0\end{pmatrix}.$$

The assumed parameters are $M$ = 12 amu, $K$ = 15 eV/Å² and $g_c$ = 1.2 eV/Å. All numerical results belong to this model.

In the exact factorisation $\Psi=\chi\Phi$, the electronic factor obeys $\langle\Phi|\Phi\rangle=1$ at each nuclear position. Take $\chi$ real and positive. Define the connection $\mathbf A=-i\langle\Phi|\nabla\Phi\rangle$, the curvature $B=(\nabla\times\mathbf A)_z$, and the phase $\gamma(Q)=\oint\mathbf A\cdot d\mathbf l$ on the anticlockwise circle of radius $Q$.

1. Derive $\gamma(Q)$ for the lowest state with eigenvalue $j=1/2$ of $J=-i\partial_\varphi+\sigma_z/2$.
2. Show that $0<\gamma<\pi$ for every finite $M$ and $Q>0$.
3. For $M\to\infty$ at fixed $K$ and $g_c$, find the phase in the trough of the lower adiabatic sheet and the width of the curvature.
4. Compute the phase in the trough, $B(0)$, and the radius $Q_{1/2}$ at which $\gamma=\pi/2$. Repeat for a mass 100 times larger.
5. Find $\mathbf A$ for the real combinations of this state and its time-reversed partner.

## Solution

### 1. The loop phase

The adiabatic sheets are $KQ^2/2\pm g_cQ$. The lower one has a circular trough of radius $Q_0=g_c/K$ = 0.0800 Å and depth $g_cQ_0/2$ = 48 meV. Its electronic state $(1,-e^{i\varphi})/\sqrt2$ gives $\gamma=\pi$ on every circle, so the adiabatic curvature is $\pi\delta^2(\mathbf Q)$.

With $\omega=\sqrt{K/M}$, the scales of the problem are:

- the vibrational quantum $\hbar\omega$ = 72.3 meV;
- the oscillator length $\ell=\sqrt{\hbar\omega/K}$ = 0.0694 Å;
- the length $w=\hbar\omega/g_c$ = 0.0602 Å;
- the coupling $k=Q_0/\ell=\ell/w$ = 1.15.

$J$ commutes with $H$, and a state with $j=1/2$ has the form

$$\Psi_+=\frac{1}{\sqrt{2\pi}\,\ell}\begin{pmatrix}f\\ g\,e^{i\varphi}\end{pmatrix},\qquad \int_0^\infty(f^2+g^2)\,x\,dx=1,$$

where $x=Q/\ell$. Write the energy as $\varepsilon\hbar\omega$ and let primes denote $d/dx$. The Schrödinger equation becomes

$$f''+\frac{f'}{x}=(x^2-2\varepsilon)f+2kx\,g,\qquad g''+\frac{g'}{x}-\frac{g}{x^2}=(x^2-2\varepsilon)g+2kx\,f. \tag{1}$$

The coefficients are real, so $f$ and $g$ are taken real. The two factors are

$$\chi=\sqrt{\frac{f^2+g^2}{2\pi\ell^2}},\qquad \Phi=\frac{1}{\sqrt{f^2+g^2}}\begin{pmatrix}f\\ g\,e^{i\varphi}\end{pmatrix}.$$

The radial component of $\mathbf A$ is proportional to the radial derivative of $\langle\Phi|\Phi\rangle$ and vanishes. The azimuthal component is $A_\varphi=g^2/[Q(f^2+g^2)]$. With $t=-g/f$,

$$\boxed{\gamma(Q)=\frac{2\pi g^2}{f^2+g^2}=\frac{2\pi t^2}{1+t^2}},\qquad B=\frac{1}{2\pi Q}\frac{d\gamma}{dQ}. \tag{2}$$

Regular solutions of (1) have $g\propto x$ near the origin, where $f$ is finite. Hence $\gamma$ vanishes as $Q^2$, and the curvature at the origin is finite:

$$B(0)=\frac{2\,t'(0)^2}{\ell^2}. \tag{3}$$

### 2. Bounds on the phase

For the pair $(f,-g)$ the off-diagonal potential is $-kx$, which is negative. By the Perron–Frobenius theorem the lowest state can then be chosen with $f>0$ and, for $x>0$, $g<0$. Thus $t>0$.

Multiply the first equation of (1) by $g$ and the second by $f$, and subtract. Since $f^2t'=gf'-fg'$,

$$\left(xf^2t'\right)'=f^2\left[\frac tx-2kx^2(1-t^2)\right]. \tag{4}$$

The ratio starts from $t(0)=0$. Suppose that it first reaches 1 at some $x_1$, where $t'\ge0$. The right side of (4) is positive for $t\ge1$, so $xf^2t'$ is positive and increasing for all $x>x_1$. For a bound state, however, $x(gf'-fg')$ tends to zero at infinity. This contradiction gives $t<1$, and (2) yields

$$0<\gamma(Q)<\pi .$$

### 3. The limit of large mass

At fixed $K$ and $g_c$, $k^4=Mg_c^4/(K^3\hbar^2)$ grows in proportion to $M$. The energy lies above the trough bottom, and a Gaussian ring on the lower sheet bounds it from above, so $\varepsilon=-k^2/2+O(1)$. Equation (4) can be written

$$t''+\left(\frac1x+\frac{2f'}{f}\right)t'=\frac{t}{x^2}-2kx(1-t^2). \tag{5}$$

**Trough.** For $x$ of order $k$, the ratio $t$ varies on the scale $k$, and $f'/f$ is at most of order $k$. The left side of (5) is then smaller than the last term by a factor of order $k^{-2}$. Balancing the two terms on the right gives $1-t^2\simeq1/(2kx^3)$. By (2), $1-\gamma/\pi=(1-t^2)/(1+t^2)$, so at $x=k$

$$1-\frac{\gamma(Q_0)}{\pi}\simeq\frac{1}{4k^4}=\frac{K^3\hbar^2}{4Mg_c^4}. \tag{6}$$

The phase in the trough tends to $\pi$, with a deficit proportional to $1/M$.

**Centre.** Put $s=kx=Q/w$ and let $k\to\infty$ at fixed $s$. After division by $k^2$, the terms $x^2$ and $2kx$ in (1) vanish and $-2\varepsilon/k^2\to1$. The equations become modified Bessel equations of orders 0 and 1, so $t=\beta I_1(s)/I_0(s)$. Since $I_1/I_0\to1$ at large $s$, part 2 requires $0\le\beta\le1$.

To fix $\beta$, take $x$ of order one, where $f'/f\simeq k$. The terms of order $k$ in (5) give $t'=-x(1-t^2)$. For $\beta<1$ the matching solution is $t=\tanh(\operatorname{artanh}\beta-x^2/2)$, which turns negative and contradicts $t>0$. Therefore $\beta=1$, and

$$\gamma(Q)\to\frac{2\pi I_1^2(Q/w)}{I_0^2(Q/w)+I_1^2(Q/w)},\qquad \boxed{w=\frac{\hbar\sqrt{K/M}}{g_c}}. \tag{7}$$

In this limit the flux $\pi$ is spread over a width of order $w$, with $B(0)=1/(2w^2)$. The condition $\gamma=\pi/2$ means $t^2=1/3$, which gives $Q_{1/2}/w$ = 1.43. As $w\propto M^{-1/2}$ shrinks to zero, the curvature tends to $\pi\delta^2(\mathbf Q)$.

### 4. Numerical values

Expand $f=\sum_p c_{2p}u_{2p}$ and $g=\sum_p c_{2p+1}u_{2p+1}$ in the radial oscillator functions

$$u_{2p}=(-1)^p\sqrt2\,e^{-x^2/2}L_p(x^2),\qquad u_{2p+1}=(-1)^p\sqrt{\frac{2}{p+1}}\;x\,e^{-x^2/2}L_p^{(1)}(x^2),$$

where $p=0,1,2,\dots$ and $L_p$, $L_p^{(1)}$ are Laguerre polynomials. The uncoupled energy of $u_n$ is $(n+1)\hbar\omega$. The identity $L_p=L_p^{(1)}-L_{p-1}^{(1)}$ gives $xu_{2p}=\sqrt{p+1}\,u_{2p+1}+\sqrt p\,u_{2p-1}$. The Hamiltonian is therefore tridiagonal:

$$\frac{H_{nn}}{\hbar\omega}=n+1,\qquad \frac{H_{n,n+1}}{\hbar\omega}=\frac{H_{n+1,n}}{\hbar\omega}=k\sqrt{\lfloor n/2\rfloor+1}.$$

With 16 functions, the lowest eigenvalue is $\varepsilon$ = 0.0265, an energy 49.9 meV above the trough bottom. The leading coefficients are:

| $c_0$ | $c_1$ | $c_2$ | $c_3$ | $c_4$ | $c_5$ |
|---|---|---|---|---|---|
| 0.7127 | -0.6021 | 0.3184 | -0.1551 | 0.0598 | -0.0224 |

In the trough, at $x=k$, the sums give $f$ = 0.565 and $g$ = −0.443, so $t$ = 0.784. By (2),

$\gamma(Q_0)$ = **2.39 rad**, or 0.762 $\pi$.

At the origin $t'(0)$ = 0.932, and (3) gives $B(0)$ = **361 Å⁻²**. The root of $t=1/\sqrt3$ is $x$ = 0.711, so $Q_{1/2}$ = **0.0493 Å**.

The heavier mass is treated in the same way with 40 functions:

| Quantity | Mass 12 amu | Mass 1200 amu |
|---|---|---|
| $k$ | 1.15 | 3.64 |
| $w$ (Å) | 0.0602 | 0.00602 |
| $\gamma(Q_0)/\pi$ | 0.7616 | 0.9986 |
| $1-\gamma(Q_0)/\pi$ | 0.238 | 0.00144 |
| $1/(4k^4)$, from (6) | 0.142 | 0.00142 |
| $Q_{1/2}$ (Å) | 0.0493 | 0.00657 |
| $Q_{1/2}/w$ | 0.819 | 1.09 |
| $B(0)\,w^2$ | 1.31 | 0.763 |

For the lighter mass, (6) underestimates the deficit. For the heavier mass it agrees with the diagonalisation to within 5 per cent. The radius $Q_{1/2}$ shrinks by a factor of 7.52, and both $Q_{1/2}/w$ and $B(0)w^2$ move towards their limits from (7), 1.43 and 1/2.

### 5. Real combinations

Time reversal conjugates the two components and exchanges $|+\rangle$ and $|-\rangle$. It leaves $H$ unchanged and turns $\Psi_+$ into the degenerate state $\Psi_-\propto(g\,e^{-i\varphi},\,f)$, with $j=-1/2$. For any constant angle $\theta$,

$$e^{i\theta}\Psi_++e^{-i\theta}\Psi_-\propto\begin{pmatrix}z\\ z^*\end{pmatrix},\qquad z=e^{i\theta}f+e^{-i(\theta+\varphi)}g .$$

Part 2 gives $|z|\ge f(1-t)>0$, so $\chi$ has no node. The electronic factor

$$\Phi=\frac{\operatorname{Re}z\,|X\rangle-\operatorname{Im}z\,|Y\rangle}{|z|}$$

is thus real, smooth and single-valued over the whole plane. It follows that

$$\mathbf A=-\frac i2\nabla\langle\Phi|\Phi\rangle=0 .$$

The real combinations have $\gamma=0$ on every loop, whereas the $j=1/2$ state of the same energy has $\gamma(Q_0)$ = 2.39 rad at the mass of 12 amu.